# Mean capture time of an adatom on a ring with one trap: verification in Python

```python
# Result under test: on a ring of L sites with a trap at site 0, an adatom
# starting at site n and hopping at rate h to EACH neighbour is captured
# after the mean time n(L-n)/(2h).
# Also tested: variance u(L^2+1-2u)/(12 h^2), where u = n(L-n), and the
# formulas that size effects neglected by the model.
# Example: Cd adatom on a CdTe terrace between two absorbing steps.
# Temperature and spacing are rough typical values; barriers, attempt rate
# and flux are round assumed values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm


def mean_formula(L, n, h):
    return n * (L - n) / (2 * h)


def variance_formula(L, n, h):
    u = n * (L - n)
    return u * (L**2 + 1 - 2 * u) / (12 * h**2)


def escape_matrix(L, h):
    """Minus the master-equation generator on the L-1 free ring sites."""
    K = np.zeros((L - 1, L - 1))
    for site in range(1, L):
        for move in (-1, 1):
            target = (site + move) % L
            K[site - 1, site - 1] += h
            if target != 0:
                K[site - 1, target - 1] -= h
    return K


def simulate(L, n, h, runs, rng):
    """Kinetic Monte Carlo: capture times and numbers of hops."""
    position = np.full(runs, n)
    clock = np.zeros(runs)
    hops = np.zeros(runs)
    alive = np.arange(runs)
    while alive.size:
        clock[alive] += rng.exponential(1 / (2 * h), alive.size)
        moves = 2 * rng.integers(0, 2, alive.size) - 1
        position[alive] = (position[alive] + moves) % L
        hops[alive] += 1
        alive = alive[position[alive] != 0]
    return clock, hops


def step_barrier_formula(L, n, h, s):
    A = (2 * L - 1 + s * (L - 1)**2) / (1 + s * (L - 1))
    return n * (A - n) / (2 * h)


def step_barrier_solve(L, h, s):
    """Mean times when the hop from site L-1 into the trap has rate s*h."""
    K = escape_matrix(L, h)
    K[-1, -1] = h + s * h
    return np.linalg.solve(K, np.ones(L - 1))


# Mean time from the master equation, all starts on many rings
worst_error = 0.0
for size in range(2, 41):
    solved = np.linalg.solve(escape_matrix(size, 0.8), np.ones(size - 1))
    formula = mean_formula(size, np.arange(1, size), 0.8)
    worst_error = max(worst_error, np.max(np.abs(solved / formula - 1)))
assert worst_error < 1e-10

# Mean and variance from the time-dependent survival probability
small_L, small_n, small_h = 7, 2, 0.8
K_small = escape_matrix(small_L, small_h)


def survival(t):
    return expm(-K_small * t)[small_n - 1].sum()


first = quad(survival, 0, 250, limit=200)[0]
second = quad(lambda t: 2 * t * survival(t), 0, 250, limit=200)[0]
assert abs(first / mean_formula(small_L, small_n, small_h) - 1) < 1e-6
small_variance = variance_formula(small_L, small_n, small_h)
assert abs((second - first**2) / small_variance - 1) < 1e-6

# Two-dimensional terrace: parallel hops must not change the mean time
width, parallel_rate = 5, 3.7
K_terrace = np.zeros(((small_L - 1) * width,) * 2)
for row in range(1, small_L):
    for column in range(width):
        here = (row - 1) * width + column
        for d_row, d_col, rate in ((1, 0, small_h), (-1, 0, small_h),
                                   (0, 1, parallel_rate),
                                   (0, -1, parallel_rate)):
            new_row = row + d_row
            new_col = (column + d_col) % width
            K_terrace[here, here] += rate
            if 0 < new_row < small_L:
                there = (new_row - 1) * width + new_col
                K_terrace[here, there] -= rate
terrace_times = np.linalg.solve(K_terrace, np.ones(len(K_terrace)))
ring_times = mean_formula(small_L, np.arange(1, small_L), small_h)
assert np.allclose(terrace_times.reshape(-1, width),
                   ring_times[:, None], rtol=1e-10)

# Extra barrier at one step: closed form against the linear system
for size in (3, 8, 40):
    for s in (0.0, 0.1, 0.6, 1.0):
        closed = step_barrier_formula(size, np.arange(1, size), 0.8, s)
        assert np.allclose(step_barrier_solve(size, 0.8, s), closed,
                           rtol=1e-9)

# Occupation under a steady flux, from long time evolution of an empty ring
test_flux = 0.01
augmented = np.zeros((small_L, small_L))
augmented[:-1, :-1] = -K_small
augmented[:-1, -1] = test_flux
occupation = expm(augmented * 300)[:-1, -1]
assert np.allclose(occupation, test_flux * ring_times, rtol=1e-7)
patch_small = test_flux * small_L**2 * (small_L**2 - 1) / (12 * small_h)
assert abs(small_L * occupation.sum() / patch_small - 1) < 1e-7

# Worked example: inputs
L, n = 40, 10
temperature = 550.0          # K
spacing = 0.46               # nm
attempt_rate = 3e12          # 1/s
hop_barrier = 0.60           # eV
desorption_barrier = 1.00    # eV
extra_step_barrier = 0.10    # eV
barrier_shift = 0.05         # eV
flux = 0.5                   # adatoms per site per second

# Worked example: main results
kT = const.k * temperature / const.e
h = attempt_rate * np.exp(-hop_barrier / kT)
mean_time = mean_formula(L, n, h)
spread = np.sqrt(variance_formula(L, n, h))
runs_one_percent = (spread / mean_time)**2 / 0.01**2
atomic_time = const.physical_constants['atomic unit of time'][0]

# Kinetic Monte Carlo for the example
runs = 20000
times, hops = simulate(L, n, h, runs, np.random.default_rng(12345))
mc_mean = times.mean()
mc_error = times.std(ddof=1) / np.sqrt(runs)
hop_error = hops.std(ddof=1) / np.sqrt(runs)
assert abs(mc_mean - mean_time) < 4 * mc_error
assert abs(hops.mean() - n * (L - n)) < 4 * hop_error
# The sampling error of the spread is about one per cent here
assert abs(times.std(ddof=1) / spread - 1) < 0.05

# Desorption: capture probability from a linear system, checked by sampling
desorption_rate = attempt_rate * np.exp(-desorption_barrier / kT)
K = escape_matrix(L, h)
rate_into_trap = np.zeros(L - 1)
rate_into_trap[0] = h
rate_into_trap[-1] = h
captured = np.linalg.solve(K + desorption_rate * np.eye(L - 1),
                           rate_into_trap)
loss = 1 - captured[n - 1]
loss_bound = desorption_rate * mean_time
loss_samples = -np.expm1(-desorption_rate * times)
loss_error = loss_samples.std(ddof=1) / np.sqrt(runs)
assert 0 < loss < loss_bound
assert abs(loss_samples.mean() - loss) < 4 * loss_error

# Extra barrier at the descending step, taken as the one farther from site n
s = np.exp(-extra_step_barrier / kT)
step_time = step_barrier_formula(L, n, h, s)

# Other adatoms on a patch L sites long along the step
other_adatoms = flux * L**2 * (L**2 - 1) / (12 * h)

# Tunnelling: barrier-top frequency taken equal to the attempt rate
x = const.h * attempt_rate / (const.k * temperature)
tunnelling = x**2 / 24


def thermal_transmission(energy):
    return np.exp(-energy) / (1 + np.exp(-2 * np.pi * energy / x))


enhancement = (quad(thermal_transmission, -5, 0, limit=200, points=[-0.5])[0]
               + quad(thermal_transmission, 0, 50, limit=200,
                      points=[0.5, 5])[0])
assert abs((enhancement - 1) / tunnelling - 1) < 0.02

# Uncertain hopping barrier
barrier_factor = np.exp(barrier_shift / kT)

us = 1e6
print(f"Ring sites L: {L}")
print(f"Starting distance n: {n} sites")
print(f"Temperature: {temperature:.0f} K")
print(f"Row spacing: {spacing:.2f} nm")
print(f"Terrace width: {L * spacing:.1f} nm")
print(f"Starting distance from step: {n * spacing:.1f} nm")
print(f"Attempt rate: {attempt_rate:.1e} 1/s")
print(f"Hopping barrier: {hop_barrier:.2f} eV")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Hop rate h each way: {h:.4e} 1/s")
print(f"Mean wait per hop 1/(2h): {us / (2 * h):.5f} microseconds")
print(f"Mean number of hops: {n * (L - n)}")
print(f"Mean capture time: {mean_time * us:.3f} microseconds")
print(f"Mean capture time: {mean_time / atomic_time:.3e} atomic units")
for start in (1, 5, 20):
    start_time = mean_formula(L, start, h) * us
    print(f"Mean time from n = {start}: {start_time:.3f} microseconds")
print(f"Standard deviation: {spread * us:.3f} microseconds")
print(f"Standard deviation / mean: {spread / mean_time:.4f}")
print(f"Runs for 1 per cent error: {runs_one_percent:.0f}")
print(f"Monte Carlo runs: {runs}")
print(f"Monte Carlo mean: {mc_mean * us:.3f} microseconds")
print(f"Monte Carlo standard error: {mc_error * us:.3f} microseconds")
print(f"Monte Carlo mean number of hops: {hops.mean():.2f}")
print(f"Largest relative error, rings 2 to 40: {worst_error:.1e}")
print(f"Desorption barrier: {desorption_barrier:.2f} eV")
print(f"Desorption rate: {desorption_rate:.4e} 1/s")
print(f"Desorption loss probability: {loss:.4f}")
print(f"Upper bound on that loss: {loss_bound:.4f}")
print(f"Extra barrier at farther step: {extra_step_barrier:.2f} eV")
print(f"Rate factor s at that step: {s:.4f}")
print(f"Mean time with extra barrier: {step_time * us:.3f} microseconds")
print(f"Ratio to model time: {step_time / mean_time:.4f}")
print(f"Flux: {flux:.1f} adatoms per site per second")
print(f"Mean adatom number on patch: {other_adatoms:.4f}")
print(f"Ratio x for tunnelling: {x:.4f}")
print(f"Relative tunnelling correction: {tunnelling:.5f}")
print(f"Barrier shift: {barrier_shift:.2f} eV")
print(f"Time factor for that shift: {barrier_factor:.3f}")
print("every check passed")
```

It prints:

```
Ring sites L: 40
Starting distance n: 10 sites
Temperature: 550 K
Row spacing: 0.46 nm
Terrace width: 18.4 nm
Starting distance from step: 4.6 nm
Attempt rate: 3.0e+12 1/s
Hopping barrier: 0.60 eV
Thermal energy kT: 0.04740 eV
Hop rate h each way: 9.5319e+06 1/s
Mean wait per hop 1/(2h): 0.05246 microseconds
Mean number of hops: 300
Mean capture time: 15.737 microseconds
Mean capture time: 6.506e+11 atomic units
Mean time from n = 1: 2.046 microseconds
Mean time from n = 5: 9.180 microseconds
Mean time from n = 20: 20.982 microseconds
Standard deviation: 16.596 microseconds
Standard deviation / mean: 1.0546
Runs for 1 per cent error: 11122
Monte Carlo runs: 20000
Monte Carlo mean: 15.664 microseconds
Monte Carlo standard error: 0.116 microseconds
Monte Carlo mean number of hops: 298.33
Largest relative error, rings 2 to 40: 3.4e-15
Desorption barrier: 1.00 eV
Desorption rate: 2.0601e+03 1/s
Desorption loss probability: 0.0313
Upper bound on that loss: 0.0324
Extra barrier at farther step: 0.10 eV
Rate factor s at that step: 0.1212
Mean time with extra barrier: 18.875 microseconds
Ratio to model time: 1.1994
Flux: 0.5 adatoms per site per second
Mean adatom number on patch: 0.0112
Ratio x for tunnelling: 0.2618
Relative tunnelling correction: 0.00286
Barrier shift: 0.05 eV
Time factor for that shift: 2.872
every check passed
```
